# EPR of substitutional nitrogen in diamond with field along [111]: a program that tests the result

```python
"""
Result under test: EPR of substitutional 14N in diamond (S=1/2, I=1), field
along [111]. First-order lines lie at 0, +-A_par and +-A_ob from the electron
Zeeman frequency, A_ob = sqrt((A_par^2 + 8 A_perp^2)/9), with areas 1:3:4:3:1.
A_par, A_perp: hyperfine couplings along and across the defect axis (MHz).
quad: quadrupole parameter in quad*(I_axis^2 - I(I+1)/3) (MHz).
g_nuc: nuclear g factor; g_el: isotropic electron g factor.
The formula is compared with diagonalization of the full six-level Hamiltonian.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from scipy.optimize import brentq

MU_B = constants.value("Bohr magneton in Hz/T") / 1e6      # MHz/T
MU_N = constants.value("nuclear magneton in MHz/T")        # MHz/T
A_PAR, A_PERP = 114.0, 81.0
QUAD, G_NUC, G_EL = -4.0, 0.40, 2.0
FIELD = 0.35                                               # tesla


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j,
                     np.diag(m)], dtype=complex)


S = np.array([np.kron(s, np.eye(3)) for s in spin_matrices(0.5)])
I = np.array([np.kron(np.eye(2), i) for i in spin_matrices(1)])
AXES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
N111 = np.array([1.0, 1.0, 1.0]) / np.sqrt(3)
N001 = np.array([0.0, 0.0, 1.0])


def along(vector, operators):
    return np.einsum("i,ijk->jk", vector, operators)


def transitions(n, axis, field, a_par=A_PAR, a_perp=A_PERP,
                quad=QUAD, g_nuc=G_NUC):
    """Nine electron-spin-flip frequencies (MHz) and their strengths."""
    tensor = a_perp * np.eye(3) + (a_par - a_perp) * np.outer(axis, axis)
    h = G_EL * MU_B * field * along(n, S) - g_nuc * MU_N * field * along(n, I)
    for p in range(3):
        for q in range(3):
            h = h + tensor[p, q] * S[p] @ I[q]
    i_axis = along(axis, I)
    h = h + quad * (i_axis @ i_axis - 2 / 3 * np.eye(6))
    energy, vec = np.linalg.eigh(h)
    strength = np.zeros((3, 3))
    for e in null_space(n.reshape(1, 3)).T:    # microwave field across n
        element = vec[:, 3:].conj().T @ along(e, S) @ vec[:, :3]
        strength += 2 * np.abs(element) ** 2
    freq = energy[3:, None] - energy[None, :3]
    return freq.ravel(), strength.ravel()


def strong_lines(n, axis, field, **kw):
    freq, strength = transitions(n, axis, field, **kw)
    pick = np.argsort(strength)[-3:]
    pick = pick[np.argsort(freq[pick])]
    return freq[pick], strength[pick]


def find_groups(n, field, **kw):
    """Group the strong lines of all sites by gaps wider than 10 MHz."""
    data = [strong_lines(n, axis, field, **kw) for axis in AXES]
    freq = np.concatenate([d[0] for d in data]) - G_EL * MU_B * field
    area = np.concatenate([d[1] for d in data])
    order = np.argsort(freq)
    freq, area = freq[order], area[order]
    cuts = np.where(np.diff(freq) > 10)[0] + 1
    fs, ws = np.split(freq, cuts), np.split(area, cuts)
    centre = np.array([np.average(f, weights=w) for f, w in zip(fs, ws)])
    width = np.array([np.ptp(f) for f in fs])
    return centre, np.array([w.sum() for w in ws]), [len(f) for f in fs], width


def coupling(cos2, a_par=A_PAR, a_perp=A_PERP):
    return np.sqrt(a_par**2 * cos2 + a_perp**2 * (1 - cos2))


# Geometry of the four sites
cos2_111 = (AXES @ N111) ** 2
cos2_001 = (AXES @ N001) ** 2
assert np.allclose(np.sort(cos2_111), [1/9, 1/9, 1/9, 1])
assert np.allclose(cos2_001, 1/3)
a_ob = np.sqrt((A_PAR**2 + 8 * A_PERP**2) / 9)
nu_e = G_EL * MU_B * FIELD

# Five groups from the full Hamiltonian; tolerance covers terms of order A^2/nu_e
centre, area, count, width = find_groups(N111, FIELD)
predicted = np.array([-A_PAR, -a_ob, 0, a_ob, A_PAR])
assert count == [1, 3, 4, 3, 1]
assert np.max(np.abs(centre - predicted)) < 1.0
assert np.allclose(area, [1, 3, 4, 3, 1], rtol=0.03)
half_outer = (centre[4] - centre[0]) / 2
half_inner = (centre[3] - centre[1]) / 2
assert abs(half_outer - A_PAR) < 0.2 and abs(half_inner - a_ob) < 0.3

# Strength of lines that change the nuclear state
total = sum(transitions(N111, axis, FIELD)[1].sum() for axis in AXES)
weak_fraction = 1 - area.sum() / total
assert 0 < weak_fraction < 0.03


# Hyperfine terms alone: first-order lines are approached as 1/field
def worst_error(field):
    errors = []
    for axis, c2 in zip(AXES, cos2_111):
        freq, _ = strong_lines(N111, axis, field, quad=0, g_nuc=0)
        first = G_EL * MU_B * field + coupling(c2) * np.array([-1, 0, 1])
        errors.append(np.max(np.abs(freq - first)))
    return max(errors)


error_1, error_10 = worst_error(FIELD), worst_error(10 * FIELD)
assert abs(error_1 / error_10 - 10) < 0.5
high = [transitions(N111, a, 10 * FIELD, quad=0, g_nuc=0)[1] for a in AXES]
for strengths in high:
    ordered = np.sort(strengths)
    assert np.allclose(ordered[-3:], 1, atol=1e-3)
    assert ordered[:-3].sum() < 1e-3

# Controls: isotropic coupling, and field along [001]
iso_centre, _, iso_count, _ = find_groups(N111, FIELD, a_par=A_PERP)
cub_centre, _, cub_count, _ = find_groups(N001, FIELD)
a_001 = coupling(1/3)
assert iso_count == [4, 4, 4] and cub_count == [4, 4, 4]
assert abs((cub_centre[2] - cub_centre[0]) / 2 - a_001) < 0.3


# Field-swept spectrum at fixed microwave frequency nu_e
def half_span_field(axis):
    roots = [brentq(lambda b: strong_lines(N111, axis, b)[0][k] - nu_e,
                    0.33, 0.37) for k in (0, 2)]
    return 1e3 * (roots[0] - roots[1]) / 2                 # mT


sweep_outer, sweep_inner = half_span_field(AXES[0]), half_span_field(AXES[1])
mt_outer = 1e3 * A_PAR / (G_EL * MU_B)
mt_inner = 1e3 * a_ob / (G_EL * MU_B)
assert abs(sweep_outer - mt_outer) < 0.02
assert abs(sweep_inner - mt_inner) < 0.02

print(f"Input A_par: {A_PAR:.0f} MHz; A_perp (rough): {A_PERP:.0f} MHz")
print(f"Input quadrupole parameter (rough): {QUAD:.0f} MHz")
print(f"Input g (rough): {G_EL:.1f}; nuclear g (rough): {G_NUC:.2f}")
print(f"Chosen field: {FIELD:.2f} T")
print(f"Electron Zeeman frequency: {nu_e:.0f} MHz")
print(f"Nuclear Zeeman frequency: {G_NUC * MU_N * FIELD:.2f} MHz")
print("cos^2 for the four sites, field [111]:", np.round(cos2_111, 4))
print(f"Oblique angle: {np.degrees(np.arccos(1/3)):.2f} degrees")
print(f"A_par^2/9: {A_PAR**2/9:.0f} MHz^2")
print(f"8 A_perp^2/9: {8*A_PERP**2/9:.0f} MHz^2")
print(f"First-order oblique offset A_ob: {a_ob:.1f} MHz")
for d in (-1, 1):
    print(f"A_ob if A_perp = {A_PERP+d:.0f} MHz: "
          f"{coupling(1/9, a_perp=A_PERP+d):.1f} MHz")
print("Full Hamiltonian, groups in order of frequency:")
for c, w, k, s in zip(centre, area, count, width):
    print(f"  offset {c:8.2f} MHz, lines {k}, area {w:.3f}, spread {s:.2f} MHz")
print(f"Half separation, outer pair: {half_outer:.2f} MHz")
print(f"Half separation, inner pair: {half_inner:.2f} MHz")
print(f"Fraction of strength in weak lines: {100*weak_fraction:.2f} percent")
print(f"Largest hyperfine correction at {FIELD:.2f} T: {error_1:.3f} MHz")
print(f"Largest hyperfine correction at {10*FIELD:.1f} T: {error_10:.4f} MHz")
print("Lines per group, isotropic coupling:", iso_count)
print("Lines per group, field [001]:", cub_count)
print(f"First-order offset, field [001]: {a_001:.1f} MHz")
print(f"Outer offset in field units, first order: {mt_outer:.2f} mT")
print(f"Inner offset in field units, first order: {mt_inner:.2f} mT")
print(f"Outer offset, full field sweep: {sweep_outer:.2f} mT")
print(f"Inner offset, full field sweep: {sweep_inner:.2f} mT")
print("verified")
```

Running it gives:

```
Input A_par: 114 MHz; A_perp (rough): 81 MHz
Input quadrupole parameter (rough): -4 MHz
Input g (rough): 2.0; nuclear g (rough): 0.40
Chosen field: 0.35 T
Electron Zeeman frequency: 9797 MHz
Nuclear Zeeman frequency: 1.07 MHz
cos^2 for the four sites, field [111]: [1.     0.1111 0.1111 0.1111]
Oblique angle: 70.53 degrees
A_par^2/9: 1444 MHz^2
8 A_perp^2/9: 5832 MHz^2
First-order oblique offset A_ob: 85.3 MHz
A_ob if A_perp = 80 MHz: 84.5 MHz
A_ob if A_perp = 82 MHz: 86.1 MHz
Full Hamiltonian, groups in order of frequency:
  offset  -113.66 MHz, lines 1, area 1.000, spread 0.00 MHz
  offset   -84.94 MHz, lines 3, area 2.985, spread 0.00 MHz
  offset     0.89 MHz, lines 4, area 3.983, spread 0.29 MHz
  offset    85.90 MHz, lines 3, area 2.989, spread 0.00 MHz
  offset   114.33 MHz, lines 1, area 1.000, spread 0.00 MHz
Half separation, outer pair: 114.00 MHz
Half separation, inner pair: 85.42 MHz
Fraction of strength in weak lines: 0.35 percent
Largest hyperfine correction at 0.35 T: 0.933 MHz
Largest hyperfine correction at 3.5 T: 0.0933 MHz
Lines per group, isotropic coupling: [4, 4, 4]
Lines per group, field [001]: [4, 4, 4]
First-order offset, field [001]: 93.3 MHz
Outer offset in field units, first order: 4.07 mT
Inner offset in field units, first order: 3.05 mT
Outer offset, full field sweep: 4.07 mT
Inner offset, full field sweep: 3.05 mT
verified
```
